# Screening the nuclear spin-orbit term: Boettger's factor in xenon and radon: test program

```python
"""Boettger's screened-nuclear spin-orbit factor, tested on free Xe and Rn.

Result under test: the nuclear spin-orbit matrix element between functions
(l1, Z1) and (l2, Z2), times 1 - sqrt(Q(l1) Q(l2) / (Z1 Z2)) with
Q(l) = l(l+1)(2l+1)/3, imitates the missing two-electron spin-orbit screening.

Symbols (Hartree atomic units): Z nuclear charge, c speed of light, l orbital
angular momentum, kappa = -l-1 for j = l+1/2 and kappa = l for j = l-1/2,
v_ee = Hartree + local exchange potential, N(r) electron number inside r.
Reference: four-component Dirac-Kohn-Sham, exchange-only LDA, point nucleus.
Two-component: exact decoupling of the bare-nucleus Dirac operator, with v_ee
added untransformed (no two-electron picture change).
"""
import numpy as np
from scipy import constants
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, qr, solve_triangular, svd
from scipy.spatial.transform import Rotation
from pyscf import gto

C_LIGHT = 1.0 / constants.fine_structure
HARTREE_EV = constants.value("Hartree energy in eV")
LETTER = "spdf"


def boettger_q(l):
    return l * (l + 1) * (2 * l + 1) / 3


# ---- closed form against an explicit enumeration of spin-orbitals ----
for l_test in range(9):
    states = [(n, k, m, s) for n in range(1, l_test + 1) for k in range(n)
              for m in range(-k, k + 1) for s in (0, 1)]
    assert len(states) == round(boettger_q(l_test))

# ---- logarithmic radial grid and orthonormal radial bases ----
x = np.linspace(np.log(1e-8), np.log(50.0), 1000)
r = np.exp(x)
weight = r * (x[1] - x[0])
root_w = np.sqrt(weight)[:, None]
N_GAUSS = (30, 30, 24, 22)          # even-tempered Gaussians for s, p, d, f


def kappas(l):
    return (-1,) if l == 0 else (-l - 1, l)


BASIS = {}
for l in range(4):
    a = 0.03 * 2.0 ** np.arange(N_GAUSS[l])
    g = r[:, None] ** (l + 1) * np.exp(-np.outer(r**2, a))
    g /= np.sqrt(np.sum(g**2 * weight[:, None], axis=0))
    large, tri = qr(g * root_w, mode="economic")
    for kap in kappas(l):
        # (d/dr + kappa/r) acting on each Gaussian: kinetic balance
        d = (l + 1 + kap) * g / r[:, None] - 2 * a * r[:, None] * g
        d = solve_triangular(tri.T, (d * root_w).T, lower=True).T
        small, momentum = qr(d, mode="economic")
        BASIS[l, kap] = (large, small, momentum)


def matrix(functions, v):
    return functions.T @ (v[:, None] * functions)


def dirac_states(l, kap, v, c):
    """Positive-energy radial Dirac solutions, rest energy subtracted."""
    large, small, momentum = BASIS[l, kap]
    n = large.shape[1]
    lower = matrix(small, v) - 2 * c**2 * np.eye(n)
    h = np.block([[matrix(large, v), c * momentum.T], [c * momentum, lower]])
    e, vec = eigh(h)
    return e[n:], vec[:n, n:], vec[n:, n:]


def decoupled_core(l, kap, z, c):
    """Exact two-component form of the bare-nucleus Dirac operator."""
    e, c_large, _ = dirac_states(l, kap, -z / r, c)
    u, _, vt = svd(c_large)
    o = u @ vt                      # orthogonal polar factor of c_large
    return (o * e) @ o.T


def core_matrices(z, shells, c, method):
    core = {}
    for l in range(len(shells)):
        if method == "nonrel":
            for kap in kappas(l):
                large, _, mom = BASIS[l, kap]
                core[l, kap] = 0.5 * mom.T @ mom + matrix(large, -z / r)
            continue
        h_up = decoupled_core(l, -l - 1, z, c)
        if l == 0:
            core[0, -1] = h_up
            continue
        h_down = decoupled_core(l, l, z, c)
        spin_free = ((l + 1) * h_up + l * h_down) / (2 * l + 1)
        spin_orbit = (h_up - h_down) / (2 * l + 1)
        factor = 1 - boettger_q(l) / z if method == "screened" else 1.0
        core[l, -l - 1] = spin_free + l * factor * spin_orbit
        core[l, l] = spin_free - (l + 1) * factor * spin_orbit
    return core


def electron_potentials(density):
    """density: electrons per unit r. Returns N(r), v_Hartree, v_exchange."""
    inside = CubicSpline(x, density * r).antiderivative()(x)
    outer = CubicSpline(x, density).antiderivative()(x)
    v_h = inside / r + outer[-1] - outer
    rho = density / (4 * np.pi * r**2)
    return inside, v_h, -np.cbrt(3 * rho / np.pi)


def scf(z, shells, method, c=C_LIGHT, start=None):
    """shells[l] = number of filled shells with angular momentum l."""
    core = None if method == "4c" else core_matrices(z, shells, c, method)
    if start is None:
        y = z * (1 - 1 / (1 + 0.6 * z ** (1 / 3) * r) ** 2)
    else:
        y = start.copy()            # y = r * v_ee
    ys, fs = [], []
    for _ in range(150):
        v_ee = y / r
        density = np.zeros_like(r)
        energy, orbital = {}, {}
        for l, count in enumerate(shells):
            for kap in kappas(l):
                large, small, _ = BASIS[l, kap]
                if method == "4c":
                    e, cl, cs = dirac_states(l, kap, v_ee - z / r, c)
                    extra = np.sum((small @ cs[:, :count]) ** 2, axis=1)
                else:
                    e, cl = eigh(core[l, kap] + matrix(large, v_ee))
                    extra = 0.0
                amplitude = large @ cl[:, :count]
                here = np.sum(amplitude**2, axis=1) + extra
                density += 2 * abs(kap) * here / weight
                energy[l, kap] = e[:count]
                orbital[l, kap] = cl[:, :count]
        inside, v_h, v_x = electron_potentials(density)
        residual = r * (v_h + v_x) - y
        if np.max(np.abs(residual)) < 5e-6:
            assert abs(inside[-1] - z) < 1e-4
            return dict(e=energy, orb=orbital, y=y, density=density,
                        inside=inside, v_h=v_h, v_x=v_x)
        ys, fs = (ys + [y])[-7:], (fs + [residual])[-7:]
        new = y + 0.3 * residual
        if len(ys) > 1:             # Anderson acceleration
            dy = np.diff(np.array(ys), axis=0).T
            df = np.diff(np.array(fs), axis=0).T
            gamma = np.linalg.lstsq(df, residual, rcond=1e-10)[0]
            new = new - (dy + 0.3 * df) @ gamma
        y = new
    raise AssertionError("self-consistency not reached")


def splitting(result, l, i):
    return result["e"][l, -l - 1][i] - result["e"][l, l][i]


def first_order_data(result, z, l, i):
    """Effective screening charge and <V'/r> from nonrelativistic orbitals."""
    p2 = (BASIS[l, -l - 1][0] @ result["orb"][l, -l - 1][:, i]) ** 2
    r2_dvx = r * CubicSpline(x, result["v_x"]).derivative()(x)
    inv_r3 = np.sum(p2 / r**3)
    q_hartree = np.sum(p2 * result["inside"] / r**3) / inv_r3
    q_total = q_hartree - np.sum(p2 * r2_dvx / r**3) / inv_r3
    return q_hartree, q_total, (z - q_total) * inv_r3


# ---- radial Dirac solver against the Sommerfeld levels ----
def sommerfeld(z, n, kap):
    s = np.sqrt(kap**2 - (z / C_LIGHT) ** 2)
    ratio = z / C_LIGHT / (n - abs(kap) + s)
    return C_LIGHT**2 * (1 / np.sqrt(1 + ratio**2) - 1)


worst_dirac = 0.0
for z in (54, 86):
    for l in (1, 2, 3):
        found = [dirac_states(l, k, -z / r, C_LIGHT)[0][0] for k in (-l - 1, l)]
        exact = [sommerfeld(z, l + 1, k) for k in (-l - 1, l)]
        error = (found[0] - found[1]) / (exact[0] - exact[1]) - 1
        worst_dirac = max(worst_dirac, abs(error))
assert worst_dirac < 1e-3           # finite Gaussian basis at a point nucleus

# ---- self-consistent atoms ----
ATOMS = {"Xe": (54, (5, 4, 2)), "Rn": (86, (6, 5, 3, 1))}
runs = {}
for name, (z, shells) in ATOMS.items():
    runs[name, "nonrel"] = scf(z, shells, "nonrel")
    guess = runs[name, "nonrel"]["y"]
    for method in ("4c", "bare", "screened"):
        runs[name, method] = scf(z, shells, method, start=guess)
        guess = runs[name, method]["y"]

# virial theorem for nonrelativistic xenon (basis and grid errors remain)
xe = runs["Xe", "nonrel"]
kinetic = sum(abs(k) * np.sum((BASIS[l, k][2] @ orb) ** 2)
              for (l, k), orb in xe["orb"].items())
potential = np.sum(weight * xe["density"]
                   * (-54 / r + 0.5 * xe["v_h"] + 0.75 * xe["v_x"]))
virial = -potential / kinetic
assert abs(virial - 2) < 2e-5

# ---- weakly relativistic limit: c ten times larger ----
c_big = 10 * C_LIGHT
weak4 = scf(54, ATOMS["Xe"][1], "4c", c_big, xe["y"])
weak2 = scf(54, ATOMS["Xe"][1], "bare", c_big, xe["y"])
limit_rows = []
for l in (1, 2):
    for i in range(ATOMS["Xe"][1][l]):
        _, q_eff, v_prime = first_order_data(xe, 54, l, i)
        full, bare = splitting(weak4, l, i), splitting(weak2, l, i)
        pauli = (2 * l + 1) / (4 * c_big**2) * v_prime
        assert abs(full / pauli - 1) < 1e-2       # next order in 1/c^2
        assert abs(full / bare - (1 - q_eff / 54)) < 4e-3
        limit_rows.append((f"{i + l + 1}{LETTER[l]}", full / bare,
                           1 - q_eff / 54))

# ---- two-centre factor: rotational invariance for BF3 ----
BOND = 2.5
angles = 2 * np.pi * np.arange(3) / 3
ring = np.column_stack([np.cos(angles), np.sin(angles), 0 * angles])
bf3 = np.vstack([np.zeros(3), BOND * ring])
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def bf3_spectrum(coords, m_dependent):
    atoms = [[s, tuple(p)] for s, p in zip("BFFF", coords)]
    mol = gto.M(atom=atoms, basis="6-31g", unit="Bohr", verbose=0)
    w = mol.intor("int1e_pnucxp", comp=3)
    assert np.allclose(w, -w.transpose(0, 2, 1), atol=1e-8)
    root = []
    for b in range(mol.nbas):
        l, z = mol.bas_angular(b), mol.atom_charge(mol.bas_atom(b))
        one = np.full(2 * l + 1, np.sqrt(boettger_q(l) / z))
        if m_dependent:
            one[:-1] = 0.0
        root += list(np.tile(one, mol.bas_nctr(b)))
    scaled = w * (1 - np.outer(root, root))
    h = sum(np.kron(PAULI[k], 1j * scaled[k]) for k in range(3))
    return eigh(h, np.kron(np.eye(2), mol.intor("int1e_ovlp")),
                eigvals_only=True)


turned = bf3 @ Rotation.from_euler("xyz", [0.4, 0.9, -0.7]).as_matrix().T
change = [np.max(np.abs(bf3_spectrum(bf3, m) - bf3_spectrum(turned, m)))
          for m in (False, True)]
assert change[0] < 1e-6 and change[1] > 1e-3

# ---- results ----
print(f"speed of light c = {C_LIGHT:.6f} a.u.; 1 hartree = {HARTREE_EV:.6f} eV")
print("Q(l) for l = 0..4 (electrons):",
      [round(boettger_q(l)) for l in range(5)])
print(f"largest relative error of hydrogenic splittings: {worst_dirac:.1e}")
print(f"nonrelativistic Xe: -V/T = {virial:.7f}")
print("Xe with c ten times larger: full/nuclear-only splitting, 1 - Q_eff/Z")
for label, ratio, predicted in limit_rows:
    print(f"  {label}: {ratio:.4f}  {predicted:.4f}")
for name, (z, shells) in ATOMS.items():
    factors = ", ".join(f"{LETTER[l]} {1 - boettger_q(l) / z:.4f}"
                        for l in range(1, len(shells)))
    print(f"{name}, Z = {z}: factors 1 - Q/Z: {factors}")
    print(" splittings in hartree: 4c | nuclear-only | screened | "
          "factor*nuclear-only || errors in % of the last three || "
          "Q_Hartree, Q_eff (electrons)")
    errors = {}
    for l in range(1, len(shells)):
        for i in range(shells[l]):
            ref, bare, scr = (splitting(runs[name, m], l, i)
                              for m in ("4c", "bare", "screened"))
            hand = (1 - boettger_q(l) / z) * bare
            pct = [100 * (v / ref - 1) for v in (bare, scr, hand)]
            q_h, q_eff, _ = first_order_data(runs[name, "nonrel"], z, l, i)
            nearest = min(range(5), key=lambda k: abs(boettger_q(k) - q_eff))
            assert nearest == l
            if l > 1:
                assert pct[0] > 0 and abs(pct[1]) < abs(pct[0])
            errors.setdefault(l, []).append(pct[:2])
            print(f"  {i + l + 1}{LETTER[l]}: {ref:.5f} | {bare:.5f} | "
                  f"{scr:.5f} | {hand:.5f} || {pct[0]:+.2f} {pct[1]:+.2f} "
                  f"{pct[2]:+.2f} || {q_h:.2f}, {q_eff:.2f}")
    for l, rows in errors.items():
        mean = np.mean(np.abs(rows), axis=0)
        print(f"  mean |error| {LETTER[l]}: nuclear-only {mean[0]:.2f} %, "
              f"screened {mean[1]:.2f} %")
    total = np.mean(np.abs(np.vstack(list(errors.values()))), axis=0)
    assert total[1] < 0.5 * total[0]
    print(f"  mean |error| all shells: nuclear-only {total[0]:.2f} %, "
          f"screened {total[1]:.2f} %")
    ev = [HARTREE_EV * splitting(runs[name, m], 1, shells[1] - 1)
          for m in ("4c", "bare", "screened")]
    print(f"  valence {shells[1] + 1}p splitting in eV: 4c {ev[0]:.4f}, "
          f"nuclear-only {ev[1]:.4f}, screened {ev[2]:.4f}")
q_p = boettger_q(1)
print(f"BF3 (B-F {BOND} bohr) p-p factors: B-B {1 - q_p / 5:.4f}, "
      f"F-F {1 - q_p / 9:.4f}, B-F {1 - np.sqrt(q_p * q_p / 45):.4f}")
print(f"d function on boron: factor {1 - boettger_q(2) / 5:.4f}")
print(f"BF3 spectrum change on rotation (a.u.): Q(l) {change[0]:.1e}, "
      f"m-dependent control {change[1]:.1e}")
print("every check passed")
```

Output:

```
speed of light c = 137.035999 a.u.; 1 hartree = 27.211386 eV
Q(l) for l = 0..4 (electrons): [0, 2, 10, 28, 60]
largest relative error of hydrogenic splittings: 1.2e-04
nonrelativistic Xe: -V/T = 2.0000001
Xe with c ten times larger: full/nuclear-only splitting, 1 - Q_eff/Z
  2p: 0.9656  0.9656
  3p: 0.9622  0.9621
  4p: 0.9606  0.9606
  5p: 0.9585  0.9585
  3d: 0.8295  0.8296
  4d: 0.8202  0.8203
Xe, Z = 54: factors 1 - Q/Z: p 0.9630, d 0.8148
 splittings in hartree: 4c | nuclear-only | screened | factor*nuclear-only || errors in % of the last three || Q_Hartree, Q_eff (electrons)
  2p: 11.91311 | 12.32099 | 11.84009 | 11.86466 || +3.42 -0.61 -0.41 || 2.18, 1.86
  3p: 2.26125 | 2.34641 | 2.25489 | 2.25951 || +3.77 -0.28 -0.08 || 2.37, 2.04
  4p: 0.45486 | 0.47279 | 0.45432 | 0.45527 || +3.94 -0.12 +0.09 || 2.44, 2.13
  5p: 0.04579 | 0.04773 | 0.04584 | 0.04596 || +4.23 +0.12 +0.37 || 2.56, 2.24
  3d: 0.47839 | 0.57887 | 0.47118 | 0.47168 || +21.01 -1.51 -1.40 || 9.86, 9.20
  4d: 0.07321 | 0.08961 | 0.07293 | 0.07302 || +22.41 -0.38 -0.26 || 10.33, 9.71
  mean |error| p: nuclear-only 3.84 %, screened 0.28 %
  mean |error| d: nuclear-only 21.71 %, screened 0.94 %
  mean |error| all shells: nuclear-only 9.80 %, screened 0.50 %
  valence 5p splitting in eV: 4c 1.2460, nuclear-only 1.2987, screened 1.2475
Rn, Z = 86: factors 1 - Q/Z: p 0.9767, d 0.8837, f 0.6744
 splittings in hartree: 4c | nuclear-only | screened | factor*nuclear-only || errors in % of the last three || Q_Hartree, Q_eff (electrons)
  2p: 101.00466 | 103.09087 | 100.26113 | 100.69341 || +2.07 -0.74 -0.31 || 2.25, 1.93
  3p: 22.84013 | 23.34898 | 22.71347 | 22.80598 || +2.23 -0.55 -0.15 || 2.43, 2.12
  4p: 5.75008 | 5.88579 | 5.72522 | 5.74891 || +2.36 -0.43 -0.02 || 2.56, 2.25
  5p: 1.21042 | 1.24067 | 1.20666 | 1.21182 || +2.50 -0.31 +0.12 || 2.65, 2.34
  6p: 0.13062 | 0.13420 | 0.13039 | 0.13108 || +2.74 -0.18 +0.35 || 2.75, 2.44
  3d: 4.78399 | 5.40526 | 4.76845 | 4.77674 || +12.99 -0.32 -0.15 || 10.04, 9.41
  4d: 1.07096 | 1.22023 | 1.07634 | 1.07834 || +13.94 +0.50 +0.69 || 10.72, 10.11
  5d: 0.16287 | 0.18727 | 0.16516 | 0.16549 || +14.98 +1.40 +1.61 || 11.33, 10.72
  4f: 0.25875 | 0.37844 | 0.25490 | 0.25523 || +46.26 -1.49 -1.36 || 27.18, 26.20
  mean |error| p: nuclear-only 2.38 %, screened 0.44 %
  mean |error| d: nuclear-only 13.97 %, screened 0.74 %
  mean |error| f: nuclear-only 46.26 %, screened 1.49 %
  mean |error| all shells: nuclear-only 11.12 %, screened 0.66 %
  valence 6p splitting in eV: 4c 3.5543, nuclear-only 3.6517, screened 3.5480
BF3 (B-F 2.5 bohr) p-p factors: B-B 0.6000, F-F 0.7778, B-F 0.7019
d function on boron: factor -1.0000
BF3 spectrum change on rotation (a.u.): Q(l) 1.8e-13, m-dependent control 1.4e-01
every check passed
```
